Anomalous Hall conductivity and axion response of a magnetic Weyl semimetal

In a clean crystal at zero temperature, with the chemical potential at the nodes, two untilted Weyl nodes of opposite chirality give a static Hall conductivity that is fixed by their separation, up to a quantized contribution from filled bands. We derive it from the Kubo formula, rewrite it as an axion term in the electromagnetic action, and obtain the Faraday rotation of a film.

1. Premises and conventions

We use SI units. The electron charge is −e with e > 0, fields vary as exp(−iωt), and a field along y drives the current j_x = σ_xy E_y. The electrons are independent, the crystal has no disorder, the temperature is zero, and the response is linear in the applied fields. The chemical potential μ is measured from the nodes.

The model has two bands, spin included, on a cubic lattice of constant a:

H(k) = d(k)·τ,   (1)

d_x = (ħv/a) sin(k_x a),
d_y = (ħv/a) sin(k_y a),
d_z = (ħv/a) [M(k_z) + 2 − cos(k_x a) − cos(k_y a)],
M(k_z) = [cos(ba) − cos(k_z a)]/sin(ba).

Here τ is the vector of Pauli matrices, v > 0 and 0 < ba < π/2. In dot and cross products b means the vector bẑ. The eigenstates |±⟩ have energies ε_± = ±|d|, occupations f_± and separation Δ = 2|d|.

A quarter turn of k about z turns (d_x, d_y) in the same way and is therefore a symmetry. It gives σ_xx = σ_yy and σ_yx = −σ_xy, and it forbids elements that couple z to the xy plane.

2. The nodes

The bands touch where d = 0. The components d_x and d_y vanish when k_x a and k_y a are each 0 or π. On these four lines the bracket in d_z equals M, M + 2, M + 2 and M + 4. Since M ≥ −tan(ba/2) > −1, the last three are positive. The nodes are thus the zeros of M on the line k_x = k_y = 0, at k_z = ±b.

Write k = χbẑ + q with χ = ±1. The slope of M at the node is χa, so to first order in q

d = ħv (q_x, q_y, χq_z).   (2)

We define the chirality as the sign of the determinant of ∂d/∂k. It equals χ: positive at +b and negative at −b. The cones are untilted, because H has no term proportional to the unit matrix.

3. From the Kubo formula to the Berry curvature

Write ∂_x for ∂/∂k_x, and likewise for y. The interband Kubo formula is

σ_xy(ω) = −(ie²/ħ) ∫ d³k/(2π)³ Σ_(l≠m) [(f_l − f_m)/(ε_l − ε_m)] ⟨l|∂_x H|m⟩⟨m|∂_y H|l⟩/(ħω + ε_l − ε_m + i0),

with the integral taken over the Brillouin zone. By the symmetry above, σ_xy = (σ_xy − σ_yx)/2. The intraband term is symmetric in x and y and drops out of this difference.

Let Y be the imaginary part of ⟨−|∂_x H|+⟩⟨+|∂_y H|−⟩. Exchanging x and y conjugates this product, and so does exchanging the bands. The antisymmetric part of the sum over l and m is therefore

(f_− − f_+)(iY/Δ) [1/(Δ − ħω) + 1/(Δ + ħω)] = (f_− − f_+) 2iY/(Δ² − ħ²ω²),

where ħω is understood to include i0.

For the lower-band state u = |−⟩ we define the Berry connection as i⟨u|∇_k u⟩. The z component of its curl is the Berry curvature Ω_z = −2 Im⟨∂_x u|∂_y u⟩. Insert both bands between the two derivatives. The lower-band term is real, and first-order perturbation theory gives ⟨+|∂_y u⟩ = −⟨+|∂_y H|−⟩/Δ, with the same form for x. Hence Ω_z = −2Y/Δ², and

σ_xy(ω) = −(e²/ħ) ∫ d³k/(2π)³ (f_− − f_+) Ω_z Δ²/(Δ² − ħ²ω²).   (3)

To evaluate Y, use the projectors P_± = (1 ± d̂·τ)/2 with d̂ = d/|d|. The trace of a product of three Pauli matrices is 2i times the Levi-Civita symbol, so

Y = Im Tr[P_− (∂_x d·τ) P_+ (∂_y d·τ)] = −d̂·(∂_x d × ∂_y d).

With Δ² = 4|d|² this gives

Ω_z = d·(∂_x d × ∂_y d)/(2|d|³) = ½ d̂·(∂_x d̂ × ∂_y d̂).   (4)

4. Summing the slices

Set μ = 0 and ω = 0. Then f_− − f_+ = 1 and the frequency factor in (3) is 1. Each plane of fixed k_z ≠ ±b is a gapped two-dimensional band structure with Chern number

C(k_z) = (1/2π) ∫ Ω_z dk_x dk_y.

Equation (3) becomes

σ_xy = −(e²/h) ∫ C(k_z) dk_z/(2π).   (5)

By (4), C is the signed area swept out by d̂, divided by 4π. It is thus the degree of the map from the slice to the unit sphere. By the degree theorem it equals the number of points mapped to a chosen regular value, each counted with the sign of Ω_z there.

Choose the south pole, where d_x = d_y = 0 and d_z < 0. Section 2 shows that for |k_z| > b no point maps to it, so C = 0. For |k_z| < b there is one such point, k_x = k_y = 0. There d·(∂_x d × ∂_y d) = (ħv)² d_z is negative, so C = −1. The slices with C = −1 fill an interval of length 2b, and (5) gives

σ_xy = (e²/h) 2b/(2π) = e²b/(2π²ħ).   (6)

The velocity v has dropped out.

5. What the node positions leave open

Near a node, (2) and (4) give

Ω_z = χq_z/(2q³),   (7)

with q = |q|. A disc of radius Q around the node's axis contributes to the Chern number of a slice the amount

∫ from 0 to Q of χq_z p dp/[2(p² + q_z²)^(3/2)] = (χ/2) [sgn q_z − q_z/√(Q² + q_z²)].

The rest of the slice varies continuously with k_z, so C jumps by χ when k_z passes upward through a node. The nodes therefore determine C(k_z) up to one additive integer.

Further filled bands, separated from the two by a gap, supply such an integer C₀. It is independent of k_z because their gap never closes. The zone has length G = 2π/a along k_z, so (5) gives

σ_xy = [e²/(2πh)] (2b − C₀G).   (8)

The node positions thus fix σ_xy modulo e²G/(2πh). Relabelling one node by a reciprocal lattice vector along z changes the separation by the same step G. From here on C₀ = 0.

6. Dependence on chemical potential and frequency

We add the premise that the cones are linear up to an energy W < ħvb: the region |d| < W consists of two spheres in which (2) holds. We bring (1) to this form by a continuous deformation that neither moves nor creates zeros of d. The Chern numbers are integers and cannot change under it, so (6) still holds.

Let |μ| < W. The factor f_− − f_+ is 0 for |d| < |μ| and 1 for |d| > |μ|. Inside either sphere, both this factor and the frequency factor in (3) depend on the length q and not on the direction. By (7), Ω_z = χ cos ϑ/(2q²), where ϑ is the polar angle of q. Every shell of fixed q then contributes in proportion to

∫ from 0 to π of cos ϑ sin ϑ dϑ = 0.

The spheres add nothing to (3), whatever their filling, and the occupations outside them do not depend on μ. For untilted linear nodes, (6) therefore holds for all |μ| < W.

Outside the spheres Δ ≥ 2W. For ħω < 2W the frequency factor there differs from 1 by at most

η = (ħω)²/[4W² − (ħω)²].   (9)

It follows that |σ_xy(ω) − σ_xy(0)| ≤ η (e²/ħ) ∫ |Ω_z| d³k/(2π)³. This integral is finite, since 1/q² is integrable in three dimensions. The Hall conductivity thus approaches (6) at least as fast as ω².

7. The axion form

We now let the fields vary in space and time, and take as a premise that the Hall current follows the local electric field with the static coefficient (6). Its components j_x = σ_xy E_y and j_y = −σ_xy E_x combine into

j = [e²/(2π²ħ)] E × b.   (10)

For constant b, Faraday's law gives ∇·(E × b) = b·(∇ × E) = −b·∂B/∂t. Insert this in the continuity equation ∂ρ/∂t + ∇·j = 0 and integrate in time from a state with B = 0. The charge density brought in by the Hall current is

ρ = [e²/(2π²ħ)] b·B.   (11)

Both equations follow from the action

S_θ = −g ∫ θ E·B d³r dt,   g = e²/(4π²ħ),   (12)

whose overall sign fixes our convention for the axion angle θ. Write E = −∇Φ − ∂A/∂t and B = ∇ × A. The sources are defined by δS_θ = ∫ (j·δA − ρ δΦ) d³r dt, for variations that vanish on the boundary.

Varying Φ and integrating by parts gives δS_θ = −g ∫ δΦ ∇·(θB) d³r dt. Since ∇·B = 0,

ρ = g ∇θ·B.

Varying A gives δS_θ = −g ∫ δA·[∂(θB)/∂t + ∇ × (θE)] d³r dt. The terms with undifferentiated θ cancel by Faraday's law, leaving

j = g [E × ∇θ − (∂θ/∂t) B].

These are (10) and (11) for

θ = 2b·r.   (13)

Reversing the sign convention for b reverses (10) and (11) together, while their relative sign is fixed by charge conservation. The step G in (8) adds Gz to θ, which is a multiple of 2π on each lattice plane z = 0, a, 2a, and so on.

8. Faraday rotation of a film

A slab fills 0 < z < L, with vacuum on both sides and b normal to its faces. We take it to have the local bulk Hall current (10), no separate surface currents, and the permeability of vacuum. Its whole diagonal response, absorption included, is described by a complex relative permittivity ε_r. A plane wave arrives along +z with k₀ = ω/c.

With primes for derivatives along z, Maxwell's equations give

E″ + k₀² [ε_r E + ij/(ε₀ω)] = 0.

For the circular polarizations e_± = (x̂ ± iŷ)/√2, equation (10) reads j = ±iσ_xy E. Each of them therefore propagates separately, with refractive index n_± given by

n_±² = ε_r ∓ σ_xy/(ε₀ω).   (14)

The tangential electric and magnetic fields are continuous at the faces, so E and E′ are continuous. Take one polarization with unit incident amplitude and transmitted amplitude t. At z = L we have E = t and E′ = ik₀t. With δ = nk₀L, the solution inside the slab reaches at z = 0 the values

E = t [cos δ − (i/n) sin δ],   E′ = k₀t [n sin δ + i cos δ].

The incident amplitude is [E + E′/(ik₀)]/2. Setting it equal to 1 gives

1/t_± = cos δ_± − (i/2)(n_± + 1/n_±) sin δ_±.   (15)

This expression is even in n_±, so the choice of root in (14) does not matter.

Light polarized along x is (e_+ + e_−)/√2 and leaves as (t_+e_+ + t_−e_−)/√2. Turning a field by an angle ψ from x toward y multiplies its e_± components by exp(∓iψ). The major axis of the transmitted ellipse is therefore turned by

ψ = ½ arg(t_−/t_+).   (16)

The two circular amplitudes add along the major axis and subtract along the minor axis. The axis ratio is thus the magnitude of (|t_+| − |t_−|)/(|t_+| + |t_−|), and the transmitted fraction of the power is (|t_+|² + |t_−|²)/2.

Now let k₀L → 0 at fixed L, ε_r and σ_xy, and define s = σ_xy L/(2ε₀c). By (14), n_±² k₀L → ∓2s, so δ_± → 0 and (15) becomes 1/t_± = 1 ± is. Equation (16) then gives tan ψ₀ = s for the limiting angle ψ₀. With (6) and the fine-structure constant α = e²/(2ε₀hc),

tan ψ₀ = αbL/π = α [θ(L) − θ(0)]/(2π).   (17)

In this limit the rotation is independent of ε_r and measures the change of the axion angle across the film. Exchanging the two chiralities reverses σ_xy, exchanges t_+ and t_−, and so reverses the rotation.

9. Numerical illustration

Take a film of thickness L = 100 nm at the frequency ω/2π = 1 THz, with μ = 0. The assumed parameters are b = 0.5 nm⁻¹, a = 0.5 nm, v = 3.0 × 10⁵ m/s, W = 30 meV and ε_r = 30 + 3i. All results below belong to this model film.

The parameters satisfy the premises: ba = 0.25 is below π/2, W is below ħvb = 98.7 meV, and the photon energy of 4.14 meV is below 2W. Equation (9) gives η = 0.0048.

From (6), σ_xy = 61.7 S/cm. The sheet Hall conductance σ_xy L is 15.9 times e²/h, and the axion angle changes by 100 rad across the film.

The Hall term in (14) is σ_xy/(ε₀ω) = 111, and k₀L = 0.00210. Equations (15) and (16) give a Faraday rotation from x toward y of

ψ = 0.1152 rad = 6.60°.

The transmitted light has an axis ratio of 0.0035 and carries 98.0% of the incident power. The limit (17), which needs b and L and no other film parameter, gives tan ψ₀ = 0.116 and ψ₀ = 6.62°, within 0.41% of the full result.